**Electron density and critical thickness of an AlGaN/GaN barrier with a fixed surface donor level**

In zero-temperature mean field the density is n = 0 for d ≤ d_cr and n = N − ε_b(E_D − D_c + Δ(n))/(e²d) above it, with d_cr = ε_b(E_D − D_c)/(e²N). Here d is the barrier thickness, ε_b its permittivity, eN the interface bound charge, E_D the donor depth, D_c the band offset, and Δ the Fermi level above the GaN edge at the interface. The program asserts that direct energy minimization reproduces the one-subband law at four thicknesses, the empty channel at 3 nm, and saturation when the donors run out. A separate Schrödinger–Poisson solver is used to assert the empty channel at 3.2 nm, the one-subband density at 3.7 nm within 10 percent, and the balance law at 20 nm within 0.5 percent. At 300 K and thicknesses from 5 to 30 nm, it also asserts that the numerical density lies between the one-subband law and the simple law N(1 − d_cr/d). The onset exponent 3/2 and its prefactor are asserted against the numerical root of the one-subband law. For rough typical inputs the output gives d_cr = 3.42 nm and, at 20 nm, 1.18 × 10¹³ cm⁻² from the one-subband law against 1.23 × 10¹³ cm⁻² from the solver. The remaining lines size donor statistics, exchange, a heavier mass, attraction to single donors, barrier fields and tunnelling.

## Program and output

```python
"""
Electron-gas density n of an AlGaN/GaN interface against barrier thickness d.
Result under test (zero temperature, mean field):
  n = 0                                          for d <= d_cr
  n = N - eps_b (E_D - D_c + Delta(n))/(e^2 d)   for d >  d_cr
  d_cr = eps_b (E_D - D_c)/(e^2 N)
N: interface bound charge / e;  E_D: surface donor depth;  D_c: band offset;
Delta(n): Fermi level above the GaN band edge at the interface.
One-subband estimate: Delta = 5 hbar^2 b^2/(8m) + pi hbar^2 n/m,
  b^3 = 33 m e^2 n/(8 eps_w hbar^2).
Internal units: eV, nm, nm^-2.  Model parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gammaincc

COUL = const.e / const.epsilon_0 * 1e9                      # e^2/eps0, eV nm
HB = const.hbar**2 / (const.m_e * const.e) * 1e18           # hbar^2/m_e, eV nm^2
N_POL, E_D, D_C = 0.16, 1.6, 0.5
EPS_B, EPS_W, MASS, N_DONOR = 9.0, 9.5, 0.20, 0.50
CM = 1e14                                                   # nm^-2 to cm^-2
D_CR = EPS_B * (E_D - D_C) / (COUL * N_POL)


def decay_constant(n, mass=MASS):
    return (33 * mass * COUL * n / (8 * EPS_W * HB)) ** (1 / 3)


def channel_level(n, mass=MASS):
    return (5 * HB * decay_constant(n, mass)**2 / (8 * mass)
            + np.pi * HB * n / mass)


def density(d, shift=0.0, mass=MASS):
    """Root of the balance law; shift is an extra energy cost per electron."""
    def gain(n):
        return (COUL * (N_POL - n) * d / EPS_B - (E_D - D_C) - shift
                - channel_level(n, mass))
    if gain(0.0) <= 0:
        return 0.0
    return brentq(gain, 0.0, N_POL, xtol=1e-18, rtol=1e-12)


# Energy minimization, with trial-function integrals taken by quadrature
FIELD_INT = quad(lambda x: gammaincc(3, x)**2, 0, 60)[0]
KIN_INT = quad(lambda x: (1 - x / 2)**2 * np.exp(-x) / 2, 0, 80)[0]


def energy(n, d):
    def confinement(b):
        return (n * HB * b * b * KIN_INT / (2 * MASS)
                + COUL * n * n * FIELD_INT / (2 * EPS_W * b))
    best = minimize_scalar(confinement, bounds=(1e-3, 5), method="bounded",
                           options={"xatol": 1e-9})
    return (COUL * (N_POL - n)**2 * d / (2 * EPS_B) + n * (E_D - D_C)
            + best.fun + np.pi * HB * n * n / (2 * MASS))


def minimizing_density(d, cap=N_POL):
    return minimize_scalar(energy, bounds=(0, cap), args=(d,),
                           method="bounded", options={"xatol": 1e-8}).x


for d_test in (5.0, 10.0, 20.0, 30.0):
    assert abs(minimizing_density(d_test) - density(d_test)) < 2e-5
assert minimizing_density(3.0) < 1e-5
assert abs(minimizing_density(20.0, cap=0.08) - 0.08) < 1e-5


def solve_device(d, temperature, wall=0.0, width=40.0):
    """Schroedinger-Poisson solution with the surface pinned at E_D above E_F=0.
    wall: extra barrier height felt by the electrons.  Returns density,
    Fermi level above the GaN edge at the interface, and barrier fraction."""
    h = 0.1
    j = int(round(d / h))
    m = j + int(round(width / h))
    z = h * np.arange(1, m)
    face = np.where(np.arange(m) < j, EPS_B, EPS_W)
    left, right = face[:-1].copy(), face[1:].copy()
    right[-1] = 0.0                                         # zero field at far end
    diag, off = -(left + right) / h, right[:-1] / h
    fixed = np.zeros(m - 1)
    fixed[j - 1] = COUL * N_POL
    fixed[0] -= left[0] * E_D / h
    offset = np.where(z < d, -wall, D_C)
    offset[j - 1] = (D_C - wall) / 2
    start = density(d)
    deep = np.maximum(z - d, 0)
    v = (E_D - COUL * (N_POL - start) * np.minimum(z, d) / EPS_B
         + COUL * start / EPS_W * 2 * (1 - np.exp(-deep / 2)))
    kt = const.k * temperature / const.e
    dos, kin = MASS / (np.pi * HB), HB / MASS
    hop = np.full(m - 2, -kin / (2 * h * h))
    for sweep in range(80):
        level, psi = eigh_tridiagonal(kin / h**2 + v - offset, hop,
                                      select="i", select_range=(0, 23))
        prob = psi**2 / h
        new = v.copy()
        for _ in range(60):                                 # Newton for Poisson
            x = -(level[None, :] + (new - v)[:, None]) / kt
            dens = dos * kt * (prob * np.logaddexp(0, x)).sum(axis=1)
            slope = dos * (prob * expit(x)).sum(axis=1)
            res = diag * new - fixed + COUL * h * dens
            res[1:] += off * new[:-1]
            res[:-1] += off * new[1:]
            band = np.zeros((3, m - 1))
            band[0, 1:], band[2, :-1] = off, off
            band[1] = diag - COUL * h * slope
            step = solve_banded((1, 1), band, -res)
            new += step
            if np.max(np.abs(step)) < 1e-8:
                break
        change = np.max(np.abs(new - v))
        v = v + (1.0 if sweep < 20 else 0.5) * (new - v)
        if change < 2e-5:
            total = h * dens.sum()
            inside = h * (dens[:j - 1].sum() + dens[j - 1] / 2)
            return total, D_C - v[j - 1], inside / max(total, 1e-30)
    raise AssertionError("device solution did not converge")


# Threshold and one-subband closure, cold device
below = solve_device(3.2, 4.0)[0]
near = solve_device(3.7, 4.0, wall=1000.0)[0]
assert below < 1e-6 and near > 1e-3
# The allowance covers the error of the trial wave function
assert abs(near / density(3.7) - 1) < 0.10

# Balance law with the true channel level, including barrier penetration
D_EX = 20.0
n_wall, delta_wall, _ = solve_device(D_EX, 4.0, wall=1000.0)
n_cold, delta_cold, frac_cold = solve_device(D_EX, 4.0)
n_balance = N_POL - EPS_B * (E_D - D_C + delta_cold) / (COUL * D_EX)
assert abs(n_balance / n_cold - 1) < 0.005

# Thickness table at 300 K: one-subband law < device < simple law
table = []
for d_row in (5.0, 10.0, 20.0, 30.0):
    simple = N_POL * (1 - D_CR / d_row)
    warm = solve_device(d_row, 300.0)[0]
    assert density(d_row) < warm < simple
    table.append((d_row, simple, density(d_row), warm))
n_warm = table[2][3]
n_law = density(D_EX)
assert abs(n_law / n_warm - 1) < 0.08
n_wide = solve_device(D_EX, 300.0, width=60.0)[0]
assert abs(n_wide / n_warm - 1) < 0.01
n_foot = solve_device(3.4, 300.0)[0]

# Onset law, and the density at which its confinement cost equals the barrier
# term e^2 n d_cr/eps_b; the onset law is accurate only far below that density
coef = 5 * HB / (8 * MASS) * (33 * MASS * COUL / (8 * EPS_W * HB))**(2 / 3)
n_a, n_b = density(D_CR + 1e-6), density(D_CR + 1e-7)
exponent = np.log10(n_a / n_b)
assert abs(exponent - 1.5) < 0.01
assert abs(n_a / (COUL * N_POL * 1e-6 / (EPS_B * coef))**1.5 - 1) < 0.02
n_cross = (coef * EPS_B / (COUL * D_CR))**3

# Sizes of neglected effects
kt_room = const.k * 300 / const.e
donor_shift = -kt_room * np.log((N_DONOR / n_law - 1) / 2)
chord = quad(lambda t: 2 * np.cos(t), -np.pi / 2, np.pi / 2)[0]
exchange = (-COUL / (4 * np.pi * EPS_W) * chord / (2 * np.pi)
            * np.sqrt(2 * np.pi * n_law))
pair = COUL / (2 * np.pi * (EPS_B + 1) * D_CR)
pair_shift = EPS_B * pair / (COUL * N_POL)


def log_tunnelling(d, end):
    def rate(z):
        edge = max(E_D + (end - E_D) * z / d, 0.0)
        return 2 * np.sqrt(2 * MASS * edge / HB)
    return -quad(rate, 0, d, limit=200)[0] / np.log(10)


print("Rough typical inputs")
print(f"bound charge N = {N_POL*CM:.2e} cm^-2")
print(f"bound charge eN = {N_POL*CM*const.e*1e6:.3f} uC/cm^2")
print(f"donor depth E_D = {E_D:.2f} eV, offset D_c = {D_C:.2f} eV")
print(f"relative permittivity: barrier {EPS_B:.1f}, GaN {EPS_W:.1f}")
print(f"mass = {MASS:.2f} m_e, donor density = {N_DONOR*CM:.1e} cm^-2")
print(f"e^2/eps0 = {COUL:.4f} eV nm, hbar^2/m_e = {HB:.5f} eV nm^2")
print("Threshold")
print(f"critical thickness d_cr = {D_CR:.3f} nm")
print(f"device, 3.2 nm, 4 K: n = {below*CM:.2e} cm^-2")
print(f"hard-wall device, 3.7 nm, 4 K: n = {near*CM:.3e} cm^-2")
print(f"one-subband law, 3.7 nm: n = {density(3.7)*CM:.3e} cm^-2")
print(f"onset exponent = {exponent:.4f}")
print(f"onset crossover density = {n_cross*CM:.2e} cm^-2")
print(f"device, 3.4 nm, 300 K, 40 nm GaN: n = {n_foot*CM:.2e} cm^-2")
print("d (nm): simple law, one-subband law, device 300 K (1e13 cm^-2)")
for d_row, simple, law, warm in table:
    print(f"{d_row:4.0f}: {simple*10:.3f}, {law*10:.3f}, {warm*10:.3f}")
print("Barrier of 20 nm")
b_ex = decay_constant(n_law)
print(f"one-subband b = {b_ex:.3f} nm^-1, mean depth = {3/b_ex:.2f} nm")
print(f"subband energy = {5*HB*b_ex**2/(8*MASS):.3f} eV")
print(f"in-plane Fermi energy = {np.pi*HB*n_law/MASS:.3f} eV")
print(f"one-subband Delta = {channel_level(n_law):.3f} eV")
print(f"hard-wall device, 4 K: Delta = {delta_wall:.3f} eV")
print(f"hard-wall device, 4 K: n = {n_wall*CM:.3e} cm^-2")
print(f"finite-offset device, 4 K: Delta = {delta_cold:.3f} eV")
print(f"finite-offset device, 4 K: n = {n_cold*CM:.3e} cm^-2")
print(f"balance law with that Delta: n = {n_balance*CM:.3e} cm^-2")
print(f"electrons inside barrier = {100*frac_cold:.1f} percent")
print(f"300 K device with 60 nm GaN: n = {n_wide*CM:.3e} cm^-2")
print("Neglected effects (n from one-subband law at 20 nm)")
print(f"reference n = {n_law*CM:.3e} cm^-2")
print(f"donor statistics, 300 K: energy shift = {donor_shift:.4f} eV")
print(f"  n with it = {density(D_EX, donor_shift)*CM:.3e} cm^-2")
print(f"exchange, zero-width layer: energy shift = {exchange:.3f} eV")
print(f"  n with it = {density(D_EX, exchange)*CM:.3e} cm^-2")
print(f"mass 10 percent larger: n = {density(D_EX, mass=1.1*MASS)*CM:.3e} cm^-2")
print(f"attraction to own donor at d_cr: up to {pair:.3f} eV")
print(f"  equivalent thickness = {pair_shift:.2f} nm")
print(f"barrier field at d_cr = {10*COUL*N_POL/EPS_B:.2f} MV/cm")
print(f"barrier field at 20 nm = {10*COUL*(N_POL-n_law)/EPS_B:.2f} MV/cm")
print(f"log10 tunnelling factor at d_cr = {log_tunnelling(D_CR, D_C):.1f}")
end_edge = D_C - channel_level(n_law)
print(f"log10 tunnelling factor at 20 nm = {log_tunnelling(D_EX, end_edge):.1f}")
print("every check passed")
```

Output:

```
Rough typical inputs
bound charge N = 1.60e+13 cm^-2
bound charge eN = 2.563 uC/cm^2
donor depth E_D = 1.60 eV, offset D_c = 0.50 eV
relative permittivity: barrier 9.0, GaN 9.5
mass = 0.20 m_e, donor density = 5.0e+13 cm^-2
e^2/eps0 = 18.0951 eV nm, hbar^2/m_e = 0.07620 eV nm^2
Threshold
critical thickness d_cr = 3.419 nm
device, 3.2 nm, 4 K: n = 1.21e-80 cm^-2
hard-wall device, 3.7 nm, 4 K: n = 4.713e+11 cm^-2
one-subband law, 3.7 nm: n = 4.663e+11 cm^-2
onset exponent = 1.4992
onset crossover density = 1.77e+12 cm^-2
device, 3.4 nm, 300 K, 40 nm GaN: n = 3.39e+11 cm^-2
d (nm): simple law, one-subband law, device 300 K (1e13 cm^-2)
   5: 0.506, 0.299, 0.335
  10: 1.053, 0.833, 0.887
  20: 1.326, 1.184, 1.226
  30: 1.418, 1.315, 1.347
Barrier of 20 nm
one-subband b = 1.347 nm^-1, mean depth = 2.23 nm
subband energy = 0.432 eV
in-plane Fermi energy = 0.142 eV
one-subband Delta = 0.573 eV
hard-wall device, 4 K: Delta = 0.558 eV
hard-wall device, 4 K: n = 1.188e+13 cm^-2
finite-offset device, 4 K: Delta = 0.416 eV
finite-offset device, 4 K: n = 1.225e+13 cm^-2
balance law with that Delta: n = 1.223e+13 cm^-2
electrons inside barrier = 7.7 percent
300 K device with 60 nm GaN: n = 1.226e+13 cm^-2
Neglected effects (n from one-subband law at 20 nm)
reference n = 1.184e+13 cm^-2
donor statistics, 300 K: energy shift = -0.0123 eV
  n with it = 1.187e+13 cm^-2
exchange, zero-width layer: energy shift = -0.083 eV
  n with it = 1.203e+13 cm^-2
mass 10 percent larger: n = 1.190e+13 cm^-2
attraction to own donor at d_cr: up to 0.084 eV
  equivalent thickness = 0.26 nm
barrier field at d_cr = 3.22 MV/cm
barrier field at 20 nm = 0.84 MV/cm
log10 tunnelling factor at d_cr = -6.9
log10 tunnelling factor at 20 nm = -32.1
every check passed
```
